# Safeguarded Newton method for the top-of-barrier ballistic transistor model: a program that tests the result

```python
# Top-of-barrier ballistic transistor (three capacitors, numerical bands E_n(k)).
# Result under test: F(U) = U - UL - U0*(N(U)-N0) has slope 1 + CQ/Csum >= 1, hence
# one root, and bracketed Newton (accept if |F| halves, else bisect) always finds it.
# U barrier energy; UL = -q sum(alpha_i V_i); alpha_i = C_i/Csum; U0 = q^2/Csum;
# N = electrons per length, +velocity states filled at mu1 = EF - qVS, -velocity states
# at mu2 = EF - qVD; N0 = N at zero bias, U = 0; D = -dN/dU; CQ = q^2 D; G(U) = U - F(U);
# M(E) = number of right-moving modes; I = (g q/h) int M (f1 - f2) dE.
# Units: eV, nm, V, aF/nm, microampere, K.
import numpy as np
from scipy import constants as sc
from scipy.special import expit
from scipy.optimize import brentq

a, g, nb, NK = 0.5, 2, 3, 2048
t, e2, t2, t2p, e3, g12, g13, g23 = 0.6, 0.75, 0.4, 0.2, 0.5, 0.05, 0.1, 0.1
Nmax = g*nb/a
G0 = g*sc.e**2/sc.h*1e6          # microampere per eV of energy integral

def ham(k, deriv=False):
    x = a*np.atleast_1d(k); H = np.zeros((x.size, 3, 3), complex)
    if not deriv:
        H[:, 0, 0] = 2*t*(1-np.cos(x)); H[:, 2, 2] = e3+2*t*(1-np.cos(x))
        H[:, 1, 1] = e2-2*t2*np.cos(x)+2*t2p*np.cos(2*x)
        H[:, 0, 1] = H[:, 1, 0] = g12; H[:, 0, 2] = H[:, 2, 0] = g13
        s = g23*np.sin(x)
    else:
        H[:, 0, 0] = H[:, 2, 2] = 2*t*a*np.sin(x)
        H[:, 1, 1] = a*(2*t2*np.sin(x)-4*t2p*np.sin(2*x))
        s = g23*a*np.cos(x)
    H[:, 1, 2] = 1j*s; H[:, 2, 1] = -1j*s
    return H
Ebot = np.linalg.eigvalsh(ham(0.0))[0, 0]
bands = lambda k: np.linalg.eigvalsh(ham(k))-Ebot
kgrid = lambda n: (np.arange(n)-n//2)*2*np.pi/(n*a)
k = kgrid(NK); dk = k[1]-k[0]
Ek = bands(k)
vec = np.linalg.eigh(ham(k))[1]
hv = np.einsum('kin,kij,kjn->kn', vec.conj(), ham(k, True), vec).real   # hbar*v, eV nm
assert np.abs(hv-(bands(k+1e-5)-bands(k-1e-5))/2e-5).max() < 1e-7
assert abs(Ek.min()) < 1e-12 and np.abs(bands(-k)-Ek).max() < 1e-12
assert (hv[k > 0, 0] < -1e-3).any()      # lowest band has left-movers at k > 0

class Device:
    def __init__(s, VG=0.6, VD=0.5, VS=0.0, T=300.0, EF=-0.1, C=(0.25, 0.03, 0.02), E=Ek):
        s.V, s.C, s.E = np.array([VG, VD, VS]), np.array(C), E
        s.kT = sc.k*T/sc.e; s.al = s.C/s.C.sum(); s.U0 = sc.e/(s.C.sum()*1e-18)
        s.UL = -s.al@s.V; s.mu = (EF-VS, EF-VD); s.w = g/(2*a*E.shape[0])
        s.N0 = 2*s.w*expit((EF-E)/s.kT).sum()
        s.L = 1+s.U0*Nmax/(4*s.kT); s.K = s.U0*Nmax/(12*np.sqrt(3)*s.kT**2)
    def f(s, U): return [expit((m-U-s.E)/s.kT) for m in s.mu]
    def N(s, U): return s.w*sum(f.sum() for f in s.f(U))
    def D12(s, U): return [s.w*(f*(1-f)).sum()/s.kT for f in s.f(U)]
    def F(s, U): return U-s.UL-s.U0*(s.N(U)-s.N0)
    def dF(s, U): return 1+s.U0*sum(s.D12(U))
    def d2F(s, U): return -s.U0*s.w*sum((f*(1-f)*(1-2*f)).sum() for f in s.f(U))/s.kT**2
    def Phi(s, E, U):
        return s.kT*(np.logaddexp(0, (s.mu[1]-U-E)/s.kT)-np.logaddexp(0, (s.mu[0]-U-E)/s.kT))
    def I(s, U):
        P = s.Phi(s.E, U)
        return G0*0.5*(np.sign(np.roll(s.E, -1, 0)-s.E)*(np.roll(P, -1, 0)-P)).sum()
    def wide(s): return s.UL-s.U0*s.N0, s.UL+s.U0*(Nmax-s.N0)
    def brent(s): return brentq(s.F, s.wide()[0]-0.1, s.wide()[1]+0.1, xtol=1e-15, rtol=1e-15)

def solve(d, tol=1e-12):
    """returns root, evaluated points, passes (start point, Newton accepted), pass bound"""
    x = d.UL; Fx = d.F(x); hist = [('start', x, Fx)]; passes = []
    if abs(Fx) <= tol: return x, hist, passes, 0
    y = x-Fx; Fy = d.F(y); hist.append(('G(UL)', y, Fy))
    if abs(Fy) <= tol: return y, hist, passes, 0
    lo, hi = sorted([(x, Fx), (y, Fy)])
    assert lo[1] < 0 < hi[1]
    bound = np.ceil(np.log2(min(-lo[1], hi[1])/tol))+np.ceil(np.log2(d.L*(hi[0]-lo[0])/tol))
    while True:
        x, Fx = lo if -lo[1] < hi[1] else hi
        if abs(Fx) <= tol: return x, hist, passes, bound
        assert len(passes) < 500
        y = x-Fx/d.dF(x)
        if lo[0] < y < hi[0]:
            Fy = d.F(y)
            if Fy < 0: lo = (y, Fy)
            else: hi = (y, Fy)
            ok = abs(Fy) <= 0.5*abs(Fx)
            hist.append(('Newton' if ok else 'rejected', y, Fy))
            if ok:
                passes.append((x, True)); continue
        passes.append((x, False))
        m = 0.5*(lo[0]+hi[0]); Fm = d.F(m); hist.append(('bisect', m, Fm))
        if Fm < 0: lo = (m, Fm)
        else: hi = (m, Fm)

# independent road: roots of det[H - E], a quartic in c = cos(ka)
def crossings(E):
    z = E+Ebot; pm, pa = np.polymul, np.polyadd
    d1, d3, d2 = [-2*t, 2*t-z], [-2*t, e3+2*t-z], [4*t2p, -2*t2, e2-2*t2p-z]
    P = pa(pm(pm(d1, d2), d3), pm([-g12**2], d3))
    P = pa(pa(P, pm([-g13**2], d2)), pm([g23**2, 0, -g23**2], d1))
    r = np.roots(P); r = r[np.abs(r.imag) < 1e-12].real
    return np.sort(np.arccos(r[np.abs(r) < 1]))
scan = np.arange(-0.0105, 3.2, 1e-3); Ms = [crossings(E).size for E in scan]
edges, Mval = [], []
for i in range(scan.size-1):
    if Ms[i] != Ms[i+1]:
        l, h = scan[i], scan[i+1]
        for _ in range(36):
            m = 0.5*(l+h)
            if crossings(m).size == Ms[i]: l = m
            else: h = m
        edges.append(0.5*(l+h)); Mval.append(Ms[i+1])
edges = np.array(edges)
assert abs(edges[0]) < 1e-10 and Mval[-1] == 0 and abs(edges[-1]-Ek.max()) < 1e-5
def states_below(E):
    th = np.concatenate([[0], crossings(E), [np.pi]])
    return g/(np.pi*a)*(np.diff(th)*(bands((th[1:]+th[:-1])/(2*a)) < E).sum(1)).sum()
def N_ref(mus, kT):              # integral of states_below times (-df/dE)
    top = max(mus)+40*kT; b = np.append(edges[edges < top], top)
    x, wq = np.polynomial.legendre.leggauss(60); ph = np.pi/4*(x+1); tot = 0.0
    for l, h in zip(b[:-1], b[1:]):
        E = l+(h-l)*np.sin(ph)**2; n = np.array([states_below(e) for e in E])
        ker = sum(expit((m-E)/kT)*expit((E-m)/kT) for m in mus)/(kT*len(mus))
        tot += (wq*np.pi/4*(h-l)*np.sin(2*ph)*n*ker).sum()
    return tot

# worked example
d = Device(); U, hist, passes, bound = solve(d)
assert abs(U-d.brent()) <= 1.1e-12 and len(passes) <= bound
Nr, N0r = N_ref([m-U for m in d.mu], d.kT), N_ref([-0.1], d.kT)
assert abs(d.N(U)/Nr-1) < 1e-9 and abs(d.N0/N0r-1) < 1e-9
q_caps = (d.C*1e-9*(-U-d.V)).sum(); q_el = -sc.e*(Nr-N0r)*1e9      # C/m
assert abs(q_caps/q_el-1) < 1e-8
errs = [abs(Device(E=bands(kgrid(n))).N(U)-Nr) for n in (32, 64, 128)]
assert errs[2] < 1e-3*errs[0]    # far faster than dk^2 (1/16) or dk^4 (1/256)
f1, f2 = d.f(U); sv = np.where(np.abs(hv) < 1e-12, 0, np.sign(hv))
sk = np.sign(k)[:, None]*(np.abs(hv) >= 1e-12)
fv, fk = 0.5*((1+sv)*f1+(1-sv)*f2), 0.5*((1+sk)*f1+(1-sk)*f2)
assert abs(2*d.w*fv.sum()/Nr-1) < 1e-9 and abs(2*d.w*fk.sum()/Nr-1) < 1e-9
I, Iv, Ik = d.I(U), G0*dk*(hv*fv).sum(), G0*dk*(hv*fk).sum()
Ir = G0*(np.array(Mval[:-1])*np.diff(d.Phi(edges, U))).sum()
assert abs(I/Ir-1) < 1e-4 and abs(Iv/Ir-1) < 1e-4    # O(dk^2) from kinks at extrema
assert abs(Ik/Ir-1) > 0.05
h = 1e-5
assert abs((d.F(U+h)-d.F(U-h))/(2*h)-d.dF(U)) < 1e-6
Ub = d.brent(); e0 = 1e-4
quad = np.mean([(Ub+e-d.F(Ub+e)/d.dF(Ub+e)-Ub)/e**2 for e in (e0, -e0)])
Kloc = d.d2F(Ub)/(2*d.dF(Ub)); assert abs(quad-Kloc) < 1e-2
ff = np.linspace(0, 1, 200001)
assert abs(np.abs(ff*(1-ff)*(1-2*ff)).max()*6*np.sqrt(3)-1) < 1e-8
root = lambda **kw: solve(Device(**kw))[0]
dUG = -d.al[0]/d.dF(U)
assert abs((root(VG=0.6+h)-root(VG=0.6-h))/(2*h)-dUG) < 1e-6
dl = Device(VD=0.05); Ul = solve(dl)[0]
dUD = -(dl.al[1]+dl.U0*dl.D12(Ul)[1])/dl.dF(Ul)
assert abs((root(VD=0.05+h)-root(VD=0.05-h))/(2*h)-dUD) < 1e-6
cur = lambda **kw: Device(**kw).I(root(**kw))
S = 2e-3/np.log10(cur(VG=-0.299)/cur(VG=-0.301)); Sf = np.log(10)*d.kT/d.al[0]
assert abs(S/Sf-1) < 1e-4

# failures of the unguarded iterations
def iterate(step, x, n):
    xs = [x]
    for _ in range(n): xs.append(step(xs[-1]))
    return xs
fp = iterate(lambda x: x-d.F(x), d.UL, 200)
assert d.dF(U)-1 > 1 and abs(fp[-1]-fp[-3]) < 1e-8 and abs(fp[-1]-fp[-2]) > 0.01
d0 = Device(VG=0.0); U00 = solve(d0)[0]
assert d0.dF(U00)-1 < 1 and abs(iterate(lambda x: x-d0.F(x), d0.UL, 100)[-1]-U00) < 1e-10
dc = Device(VG=0.2, VD=0.0, T=20.0); Uc, hc, pc, bc = solve(dc)
nw = iterate(lambda x: x-dc.F(x)/dc.dF(x), dc.UL, 100); cc = dc.wide()[0]
assert abs(nw[-1]-nw[-3]) < 1e-10 and abs(nw[-1]-nw[-2]) > 0.01
assert dc.dF(cc)-1 > 1 and max(nw[-2:]) > dc.mu[0] and abs(min(nw[-2:])-cc) < 1e-3
assert abs(Uc-dc.brent()) <= 1.1e-12 and len(pc) <= bc
dn = Device(VG=-0.24, VD=0.0); dn.U0 *= -1
nneg = int((np.diff(np.sign([dn.F(u) for u in np.linspace(-10, 2, 1201)])) != 0).sum())
assert nneg >= 3

# random devices
rng = np.random.default_rng(1); worst = 0; ncase = 40
for case in range(ncase):
    r = Device(VG=rng.uniform(-.5, 1.5), VD=rng.uniform(-.5, 1), VS=rng.uniform(-.2, .2),
               T=rng.uniform(20, 400), EF=rng.uniform(-.3, .3),
               C=rng.uniform([.04, .005, .005], [.8, .1, .1]))
    x, hr, pr, br = solve(r); xb = r.brent(); lo, hi = r.wide()
    assert abs(x-xb) <= 1.1e-12 and len(pr) <= br
    worst = max(worst, len(pr))
    assert all(ok for x0, ok in pr if abs(x0-xb) <= 1/(2*r.K*r.L))
    assert r.F(lo) < 1e-12 and r.F(hi) > -1e-12
    us = np.sort(np.append(np.linspace(lo-.1, hi+.1, 50), xb+np.linspace(-.4, .4, 100)))
    Fs = np.array([r.F(u) for u in us])
    assert (np.diff(np.sign(Fs)) != 0).sum() == 1
    assert (np.diff(Fs) >= np.diff(us)-1e-12).all() and (np.diff(Fs) <= r.L*np.diff(us)+1e-12).all()
    assert (np.abs(us-xb) <= np.abs(Fs)+1e-12).all()
    assert ((us-xb)*(us-Fs-xb) <= 1e-12).all()
    assert max(abs(r.d2F(u)) for u in us[::15]) <= 2*r.K
    ratio = r.dF(xb)-1; end = abs(iterate(lambda u: u-r.F(u), xb+1e-7, 20)[-1]-xb)
    assert (ratio > 0.9 or end < 1e-7) and (ratio < 1.1 or end > 1e-7)

p = print
p(f"a = {a} nm, g = {g}, bands = {nb}, Nk = {NK}, dk = {dk:.6f} 1/nm")
p(f"t, e2, t2, t2', e3 = {t}, {e2}, {t2}, {t2p}, {e3} eV")
p(f"gamma12, gamma13, gamma23 = {g12}, {g13}, {g23} eV; raw band bottom = {Ebot:.6f} eV")
p("band edges (eV):", " ".join(f"{abs(e):.5f}" for e in edges))
p("M above each edge:", *Mval)
p(f"CG, CD, CS = {d.C[0]}, {d.C[1]}, {d.C[2]} aF/nm; Csum = {d.C.sum():.2f} aF/nm")
p(f"alpha G, D, S = {d.al[0]:.5f}, {d.al[1]:.5f}, {d.al[2]:.5f}")
p(f"T = 300 K, kT = {d.kT:.6f} eV; VG, VD, VS = {d.V[0]}, {d.V[1]}, {d.V[2]} V")
p(f"mu1 = EF = {d.mu[0]:.3f} eV, mu2 = {d.mu[1]:.3f} eV")
p(f"U0 = {d.U0:.6f} eV nm, UL = {d.UL:.6f} eV, g q^2/h = {G0:.4f} uA/V")
p(f"N0 = {d.N0:.7f} 1/nm, Nmax = {Nmax:.1f} 1/nm, N(UL) = {d.N(d.UL):.6f} 1/nm")
p(f"wide bracket = [{d.wide()[0]:.6f}, {d.wide()[1]:.6f}] eV")
p(f"L = {d.L:.3f}, K = {d.K:.2f} 1/eV, 1/(2KL) = {1/(2*d.K*d.L):.3e} eV")
for kind, x, Fx in hist[:16]:
    p(f"  {kind:8s} U = {x:+.12f} eV, F = {Fx:+.3e} eV")
p(f"passes = {len(passes)}, bound = {bound:.0f}, tolerance = 1e-12 eV")
p(f"U* = {U:.9f} eV, mu1-U* = {d.mu[0]-U:.6f} eV, mu2-U* = {d.mu[1]-U:.6f} eV")
p(f"N = {d.N(U):.9f} 1/nm, from quartic roots = {Nr:.9f} 1/nm")
p(f"N source, drain = {d.w*f1.sum():.6f}, {d.w*f2.sum():.3e} 1/nm; U*-UL = {U-d.UL:.6f} eV")
p("error of N at Nk = 32, 64, 128:", " ".join(f"{e:.1e}" for e in errs), "1/nm")
p(f"line charge: capacitors {q_caps:.6e} C/m, electrons {q_el:.6e} C/m")
p(f"D = {sum(d.D12(U)):.5f} 1/(eV nm), CQ = {sc.e*1e18*sum(d.D12(U)):.5f} aF/nm")
p(f"CQ/Csum = {d.dF(U)-1:.5f}, F' = {d.dF(U):.5f}")
p(f"F''/2F' = {Kloc:.4f} 1/eV, measured e'/e^2 = {quad:.4f} 1/eV")
p(f"I segments = {I:.4f} uA, from M(E) = {Ir:.4f} uA, velocity-sorted = {Iv:.4f} uA")
p(f"I sorted by sign of k = {Ik:.4f} uA, relative difference from M(E) value = {Ik/Ir-1:+.4f}")
p(f"dU*/dVG = {dUG:.5f} eV/V; at VD = 0.05 V: dU*/dVD = {dUD:.5f} eV/V")
p(f"swing at VG = -0.3 V: {S*1e3:.3f} mV/dec, ln10 kT/(q alphaG) = {Sf*1e3:.3f} mV/dec")
p(f"fixed-point 2-cycle: {min(fp[-2:]):.6f}, {max(fp[-2:]):.6f} eV")
p(f"VG = 0 V: U* = {U00:.6f} eV, CQ/Csum = {d0.dF(U00)-1:.4f}, fixed point converges")
p(f"20 K, VG = 0.2 V, VD = 0 V: kT = {dc.kT:.6f} eV, c = {cc:.6f} eV, CQ(c)/Csum = {dc.dF(cc)-1:.4f}")
p(f"20 K plain Newton 2-cycle: {min(nw[-2:]):.6f}, {max(nw[-2:]):.6f} eV")
p(f"20 K safeguarded: U* = {Uc:.9f} eV, passes = {len(pc)}, bisections = {sum(not o for _, o in pc)}")
p(f"U0 -> -U0 at VG = -0.24 V, VD = 0 V: roots found = {nneg}")
p(f"random devices = {ncase}, most passes = {worst}")
for vg in (-0.2, 0.0, 0.2, 0.4, 0.6, 0.8):
    x = Device(VG=vg); u = solve(x)[0]
    p(f"VG = {vg:+.1f} V: U* = {u:+.5f} eV, N = {x.N(u):.4e} 1/nm, I = {x.I(u):.4e} uA")
p("ALL CHECKS PASSED")
```

Running it gives:

```
a = 0.5 nm, g = 2, bands = 3, Nk = 2048, dk = 0.006136 1/nm
t, e2, t2, t2', e3 = 0.6, 0.75, 0.4, 0.2, 0.5 eV
gamma12, gamma13, gamma23 = 0.05, 0.1, 0.1 eV; raw band bottom = -0.025678 eV
band edges (eV): 0.00000 0.16213 0.19749 0.28839 0.38156 0.54548 1.97006 2.41194 2.94503
M above each edge: 1 3 1 3 2 3 2 1 0
CG, CD, CS = 0.25, 0.03, 0.02 aF/nm; Csum = 0.30 aF/nm
alpha G, D, S = 0.83333, 0.10000, 0.06667
T = 300 K, kT = 0.025852 eV; VG, VD, VS = 0.6, 0.5, 0.0 V
mu1 = EF = -0.100 eV, mu2 = -0.600 eV
U0 = 0.534059 eV nm, UL = -0.550000 eV, g q^2/h = 77.4809 uA/V
N0 = 0.0049503 1/nm, Nmax = 12.0 1/nm, N(UL) = 1.626670 1/nm
wide bracket = [-0.552644, 5.856063] eV
L = 62.975, K = 461.36 1/eV, 1/(2KL) = 1.721e-05 eV
  start    U = -0.550000000000 eV, F = -8.661e-01 eV
  G(UL)    U = +0.316093554839 eV, F = +8.687e-01 eV
  Newton   U = -0.173406316231 eV, F = +2.588e-01 eV
  Newton   U = -0.295847869484 eV, F = -1.039e-01 eV
  Newton   U = -0.267283809820 eV, F = +3.337e-03 eV
  Newton   U = -0.268181078629 eV, F = -5.313e-06 eV
  Newton   U = -0.268179654698 eV, F = -1.272e-11 eV
  Newton   U = -0.268179654695 eV, F = +0.000e+00 eV
passes = 6, bound = 86, tolerance = 1e-12 eV
U* = -0.268179655 eV, mu1-U* = 0.168180 eV, mu2-U* = -0.331820 eV
N = 0.532645562 1/nm, from quartic roots = 0.532645562 1/nm
N source, drain = 0.532645, 3.203e-07 1/nm; U*-UL = 0.281820 eV
error of N at Nk = 32, 64, 128: 2.5e-03 2.2e-05 1.7e-09 1/nm
line charge: capacitors -8.454610e-11 C/m, electrons -8.454610e-11 C/m
D = 5.11418 1/(eV nm), CQ = 0.81938 aF/nm
CQ/Csum = 2.73127, F' = 3.73127
F''/2F' = -1.6815 1/eV, measured e'/e^2 = -1.6815 1/eV
I segments = 15.2265 uA, from M(E) = 15.2266 uA, velocity-sorted = 15.2266 uA
I sorted by sign of k = 13.0342 uA, relative difference from M(E) value = -0.1440
dU*/dVG = -0.22334 eV/V; at VD = 0.05 V: dU*/dVD = -0.33294 eV/V
swing at VG = -0.3 V: 71.434 mV/dec, ln10 kT/(q alphaG) = 71.432 mV/dec
fixed-point 2-cycle: -0.552644, 0.319544 eV
VG = 0 V: U* = -0.045462 eV, CQ/Csum = 0.2565, fixed point converges
20 K, VG = 0.2 V, VD = 0 V: kT = 0.001723 eV, c = -0.166667 eV, CQ(c)/Csum = 1.7931
20 K plain Newton 2-cycle: -0.166559, -0.083427 eV
20 K safeguarded: U* = -0.105254697 eV, passes = 6, bisections = 2
U0 -> -U0 at VG = -0.24 V, VD = 0 V: roots found = 3
random devices = 40, most passes = 6
VG = -0.2 V: U* = +0.11404 eV, N = 3.0483e-05 1/nm, I = 5.0953e-04 uA
VG = +0.0 V: U* = -0.04546 eV, N = 1.3447e-02 1/nm, I = 2.2999e-01 uA
VG = +0.2 V: U* = -0.13833 eV, N = 1.5162e-01 1/nm, I = 3.4049e+00 uA
VG = +0.4 V: U* = -0.21469 eV, N = 3.2072e-01 1/nm, I = 9.3485e+00 uA
VG = +0.6 V: U* = -0.26818 eV, N = 5.3265e-01 1/nm, I = 1.5226e+01 uA
VG = +0.8 V: U* = -0.31403 eV, N = 7.5887e-01 1/nm, I = 2.1088e+01 uA
ALL CHECKS PASSED
```
